# Stationary electron distributions under one excitation process and its inverse: test program

```python
"""
Result under test: electrons that only excite a level of energy U, and are
heated by the exact inverse process, have the stationary distributions
    f(eps) = exp(-eps/T) * p(eps),  p positive and periodic with period U.
eps: electron energy in eV; sqrt(eps)*f: electron density per unit energy;
T: excitation temperature in eV, set by the ratio of the level densities.
A ladder is the set of energies offset + k*U. The start fixes p on a ladder:
    p = sum(sqrt(eps)*f_start) / sum(sqrt(eps)*exp(-eps/T)).
The printed final p is this value divided by the constant p of a Maxwellian
at T with the same total electron density.
All plasma parameters are rough, round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, eigvalsh
from scipy.special import gammainc

charge, mass, eps0 = const.e, const.m_e, const.epsilon_0
speed_factor = np.sqrt(2 * charge / mass)      # speed = factor*sqrt(eps)

U, T = 0.3, 0.25                               # eV
start_temperature = 1.0                        # eV
beam_energy, beam_width = 2.0, 0.05            # eV
pressure_torr, gas_kelvin = 1.0, 500.0
background, resonance = 2e-22, 3e-20           # m^2
resonance_energy, resonance_width = 2.3, 0.6   # eV
electron_density, coulomb_log = 1e15, 11.0     # m^-3, pure number
elastic_sigma, rotation_sigma = 1e-19, 2e-21   # m^2
rotation_step, anharmonic_shift = 0.01, 0.004  # eV
residual_field = 10.0                          # V/m
molecule_mass = 28 * const.atomic_mass

gas_density = pressure_torr * const.torr / (const.k * gas_kelvin)
gas_temperature = const.k * gas_kelvin / charge
lower_density = gas_density / (1 + np.exp(-U / T))
upper_density = gas_density - lower_density


def sigma(energy, jump=U):
    """Model excitation cross section, zero below the threshold."""
    energy = np.asarray(energy, dtype=float)
    safe = np.maximum(energy, jump)
    shape = (background * np.sqrt(jump / safe) + resonance
             * np.exp(-((safe - resonance_energy) / resonance_width) ** 2))
    return np.where(energy > jump, (1 - jump / safe) * shape, 0.0)


def sigma_inverse(energy, jump=U, weight_ratio=1.0):
    """Superelastic cross section from microscopic reversibility."""
    return (energy + jump) * sigma(energy + jump, jump) / (weight_ratio * energy)


def collision_terms(f, energy, weight_ratio=1.0):
    """Gain and loss per unit energy, counted process by process."""
    upper = lower_density * weight_ratio * np.exp(-U / T)
    above, below = energy + U, energy - U
    gain = lower_density * above * sigma(above) * f(above)
    gain = gain + upper * below * sigma_inverse(below, U, weight_ratio) * f(below)
    loss = lower_density * energy * sigma(energy) * f(energy)
    loss = loss + upper * energy * sigma_inverse(energy, U, weight_ratio) * f(energy)
    return speed_factor * gain, speed_factor * loss


# Stationarity, with controls that must fail
rng = np.random.default_rng(7)
samples = rng.uniform(0.001, 5.0, 4000)


def residual(p, temperature=T, weight_ratio=1.0):
    gain, loss = collision_terms(
        lambda e: np.exp(-e / temperature) * p(e), samples, weight_ratio)
    return np.max(np.abs(gain - loss) / (gain + loss))


def smooth(e):
    return np.exp(np.sin(2 * np.pi * e / U))


def square(e):
    return np.where(np.mod(e / U, 1.0) < 0.37, 1.0, 3.0)


residual_smooth = residual(smooth)
residual_square = residual(square, weight_ratio=3.0)
residual_period = residual(lambda e: smooth(e / 1.3))
residual_temperature = residual(np.ones_like, temperature=1.2 * T)
assert residual_smooth < 1e-10 and residual_square < 1e-10
assert residual_period > 0.01 and residual_temperature > 0.01


# Master equation on discrete energies
def rate_matrix(energies, step, jump):
    size = len(energies)
    upper = lower_density * np.exp(-jump / T)
    speed = speed_factor * np.sqrt(energies)
    down = lower_density * sigma(energies, jump) * speed
    up = upper * sigma_inverse(energies, jump) * speed
    matrix = np.zeros((size, size))
    high = np.arange(step, size)
    matrix[high - step, high] = down[high]
    matrix[high, high - step] = up[high - step]
    matrix[np.diag_indices(size)] = -matrix.sum(axis=0)
    return matrix


def symmetric_form(matrix):
    """Same eigenvalues for rates that obey detailed balance."""
    off = matrix - np.diag(np.diag(matrix))
    return np.sqrt(off * off.T) + np.diag(np.diag(matrix))


def decay_rates(symmetric):
    return np.sort(-eigvalsh(symmetric))


points = 12
spacing = U / points
grid = (np.arange(20 * points) + 0.5) * spacing
single = rate_matrix(grid, points, U)
zero_limit = 1.0       # s^-1: far above rounding, far below physical rates


def count_zeros(matrix):
    return int(np.sum(decay_rates(symmetric_form(matrix)) < zero_limit))


zeros_single = count_zeros(single)
zeros_rational = count_zeros(single + rate_matrix(grid, 18, 1.5 * U))
zeros_shifted = count_zeros(single + rate_matrix(grid, 13, U + spacing))
assert zeros_single == points
assert zeros_rational == points // 2
assert zeros_shifted == 1


# Long-time limit selected by the start
def maxwell(energy, temperature=T):
    return (2 / np.sqrt(np.pi) * temperature ** -1.5
            * np.sqrt(energy) * np.exp(-energy / temperature))


def hot_start(energy):
    return maxwell(energy, start_temperature)


def beam_start(energy):
    return (np.exp(-0.5 * ((energy - beam_energy) / beam_width) ** 2)
            / (beam_width * np.sqrt(2 * np.pi)))


rungs = np.arange(60)


def limit_factor(offset, start):
    energies = offset + U * rungs
    return start(energies).sum() / maxwell(energies).sum()


largest_error = 0.0
for offset in (0.05, 0.15, 0.20):
    energies = offset + U * rungs
    matrix = rate_matrix(energies, 1, U)
    slowest = decay_rates(symmetric_form(matrix))[1]
    propagator = expm(matrix * 60 / slowest)
    for start in (hot_start, beam_start):
        evolved = (propagator @ start(energies))[:8] / maxwell(energies[:8])
        expected = limit_factor(offset, start)
        largest_error = max(largest_error,
                            np.max(np.abs(evolved / expected - 1)))
assert largest_error < 1e-5

middle = rate_matrix(U / 2 + U * rungs, 1, U)
ladder_rate = decay_rates(symmetric_form(middle))[1]


def final_moments(start):
    width = U / 600
    number = energy_sum = 0.0
    for offset in (np.arange(600) + 0.5) * width:
        energies = offset + U * rungs
        density = limit_factor(offset, start) * maxwell(energies)
        number += width * density.sum()
        energy_sum += width * (energies * density).sum()
    return number, energy_sum / number


hot_number, hot_mean = final_moments(hot_start)
beam_number, beam_mean = final_moments(beam_start)
assert abs(hot_number - 1) < 1e-3 and abs(beam_number - 1) < 1e-3

# Dissipation law for a factor p that is not periodic
fine_step = U / 600
fine = (np.arange(24000) + 0.5) * fine_step


def trial(e):
    return 1 + 0.5 * np.sin(4 * e)


gain, loss = collision_terms(lambda e: np.exp(-e / T) * trial(e), fine)
direct_change = 2 * np.sum(trial(fine) * (gain - loss)) * fine_step
conductance = (speed_factor * lower_density * fine * sigma(fine)
               * np.exp(-fine / T))
law_change = -2 * fine_step * np.sum(
    conductance * (trial(fine) - trial(fine - U)) ** 2)
assert abs(direct_change / law_change - 1) < 1e-4

# Initial damping rate of the pattern cos(2 pi eps/U) by neglected processes
wave = 2 * np.pi / U
weight = np.sqrt(fine) * np.exp(-fine / T)
pattern = np.cos(wave * fine)
pattern_mean = np.sum(weight * pattern) / np.sum(weight)
pattern_norm = np.sum(weight * (pattern - pattern_mean) ** 2)


def damping(diffusion):
    slope = wave * np.sin(wave * fine)
    return np.sum(weight * diffusion * slope ** 2) / pattern_norm


def elastic_diffusion(energy):
    frequency = gas_density * elastic_sigma * speed_factor * np.sqrt(energy)
    return frequency * 2 * mass / molecule_mass * energy * gas_temperature


elastic_rate = damping(elastic_diffusion(fine))
slower_fraction = gammainc(1.5, fine / T)
coulomb_loss = (electron_density * charge ** 2 * speed_factor * coulomb_log
                * slower_fraction / (8 * np.pi * eps0 ** 2 * np.sqrt(fine)))
coulomb_rate = damping(T * coulomb_loss)
rotation_rate = damping(0.5 * gas_density * rotation_sigma * speed_factor
                        * np.sqrt(fine) * rotation_step ** 2)
field_rate = damping(speed_factor * np.sqrt(fine) * residual_field ** 2
                     / (3 * gas_density * elastic_sigma))
other_jump = U - anharmonic_shift
other_conductance = (speed_factor * upper_density * fine
                     * sigma(fine, other_jump) * np.exp(-fine / T))
anharmonic_rate = np.sum(other_conductance * (
    pattern - np.cos(wave * (fine - other_jump))) ** 2) / pattern_norm

# The damping estimate against eigenvalues of ladder plus weak diffusion
weakness = 1e-3
edges = grid[:-1] + spacing / 2
edge_flow = (np.sqrt(edges) * np.exp(-edges / T) * weakness
             * elastic_diffusion(edges) / spacing ** 2)
grid_weight = np.sqrt(grid) * np.exp(-grid / T)
diffusion_matrix = np.zeros_like(single)
index = np.arange(len(edges))
diffusion_matrix[index, index] -= edge_flow / grid_weight[:-1]
diffusion_matrix[index + 1, index + 1] -= edge_flow / grid_weight[1:]
link = edge_flow / np.sqrt(grid_weight[:-1] * grid_weight[1:])
diffusion_matrix[index, index + 1] = link
diffusion_matrix[index + 1, index] = link
weak_rates = decay_rates(symmetric_form(single) + diffusion_matrix)
damping_ratio = weak_rates[1] / (weakness * elastic_rate)
# The pattern is a trial function, so its rate is close to and above the lowest
assert 0.75 < damping_ratio < 1.03

# Elastic energy diffusion against sampled two-body collisions
count, test_energy = 400000, 0.5
speed = speed_factor * np.sqrt(test_energy)
velocity = np.array([0.0, 0.0, speed])
target = rng.normal(size=(count, 3)) * np.sqrt(
    const.k * gas_kelvin / molecule_mass)
direction = rng.normal(size=(count, 3))
direction /= np.linalg.norm(direction, axis=1)[:, None]
total_mass = mass + molecule_mass
center = (mass * velocity + molecule_mass * target) / total_mass
relative = np.linalg.norm(velocity - target, axis=1)[:, None]
after = center + molecule_mass / total_mass * relative * direction
kick = 0.5 * mass * (np.sum(after ** 2, axis=1) - speed ** 2) / charge
sampled = 0.5 * np.var(kick)
per_collision = elastic_diffusion(test_energy) / (
    gas_density * elastic_sigma * speed)
assert abs(sampled / per_collision - 1) < 0.02     # sampling noise

# Coulomb diffusion from the mean relative speed in a Maxwellian
def speed_density(y):
    return 4 / np.sqrt(np.pi) * y ** 2 * np.exp(-y ** 2)


def mean_relative_speed(x):
    inner = quad(lambda y: speed_density(y) * (x + y * y / (3 * x)), 0, x,
                 epsabs=1e-12)[0]
    outer = quad(lambda y: speed_density(y) * (y + x * x / (3 * y)), x, 10,
                 epsabs=1e-12)[0]
    return inner + outer


for x in (0.7, 1.2, 2.0):
    curvature = (mean_relative_speed(x + 0.01) - 2 * mean_relative_speed(x)
                 + mean_relative_speed(x - 0.01)) / 0.01 ** 2
    assert abs(curvature * x ** 3 / gammainc(1.5, x * x) - 1) < 2e-3

# Field diffusion against Joule heating at constant collision frequency
frequency = 1e9
heating = quad(lambda e: (2 * charge * e * residual_field ** 2
                          / (3 * mass * frequency)) * maxwell(e) / T,
               0, 40 * T)[0]
joule = charge * residual_field ** 2 / (mass * frequency)
assert abs(heating / joule - 1) < 1e-6

population_change = (electron_density * (1.5 * start_temperature - hot_mean)
                     / (U * upper_density))

print(f"excitation energy U = {U:.3f} eV")
print(f"excitation temperature T = {T:.3f} eV = {T*charge/const.k:.0f} K")
print(f"gas: {pressure_torr:.1f} Torr, {gas_kelvin:.0f} K, "
      f"density {gas_density:.3e} m^-3")
print(f"lower, upper level density = {lower_density:.3e}, "
      f"{upper_density:.3e} m^-3")
print(f"cross section background, resonance scale = {background:.1e}, "
      f"{resonance:.1e} m^2")
print(f"resonance energy, width = {resonance_energy:.1f}, "
      f"{resonance_width:.1f} eV")
print(f"relative imbalance, smooth periodic p = {residual_smooth:.1e}")
print(f"relative imbalance, square p, g1/g0=3 = {residual_square:.1e}")
print(f"relative imbalance, period 1.3 U = {residual_period:.3f}")
print(f"relative imbalance, Maxwellian at 1.2 T = {residual_temperature:.3f}")
print(f"grid points per U = {points}, zero modes = {zeros_single}")
print(f"zero modes with second energy 1.5 U = {zeros_rational}")
print(f"zero modes with second energy U + U/12 = {zeros_shifted}")
print(f"largest relative error of ladder limit = {largest_error:.1e}")
print(f"dissipation law, direct/formula = {direct_change/law_change:.6f}")
print(f"start A: Maxwellian at {start_temperature:.2f} eV; "
      f"start B: group at {beam_energy:.2f} eV, width {beam_width:.2f} eV")
for offset in (0.0, 0.05, 0.10, 0.15, 0.20, 0.25):
    print(f"offset {offset:.2f} eV: final p, A = "
          f"{limit_factor(offset, hot_start):.4f}, B = "
          f"{limit_factor(offset, beam_start):.4f}")
print(f"mean energy, Maxwellian at T = {1.5*T:.4f} eV")
print(f"final mean energy, start A = {hot_mean:.4f} eV")
print(f"final mean energy, start B = {beam_mean:.4f} eV")
print(f"slowest ladder rate (high-energy tail mode) at offset U/2 = {ladder_rate:.3e} s^-1")
print(f"elastic, rotational cross section = {elastic_sigma:.1e}, "
      f"{rotation_sigma:.1e} m^2")
print(f"rotational step, anharmonic shift = {rotation_step:.3f}, "
      f"{anharmonic_shift:.3f} eV")
print(f"electron density = {electron_density:.1e} m^-3, "
      f"Coulomb logarithm = {coulomb_log:.0f}")
print(f"pattern damping, elastic recoil = {elastic_rate:.2e} s^-1")
print(f"pattern damping, electron-electron = {coulomb_rate:.2e} s^-1")
print(f"pattern damping, rotation = {rotation_rate:.2e} s^-1")
print(f"pattern damping, anharmonicity = {anharmonic_rate:.2e} s^-1")
print(f"pattern damping, field {residual_field/100:.2f} V/cm = "
      f"{field_rate:.2e} s^-1")
print(f"weak-diffusion eigenvalue/estimate = {damping_ratio:.3f}")
print(f"density where initial e-e damping equals the tail-mode rate = "
      f"{electron_density*ladder_rate/coulomb_rate:.2e} m^-3")
print(f"field where its initial damping equals the tail-mode rate = "
      f"{residual_field/100*np.sqrt(ladder_rate/field_rate):.4f} V/cm")
print(f"harmonic population in levels above the first = "
      f"{100*np.exp(-2*U/T):.1f} %")
print(f"relative change of upper density by electrons, start A = "
      f"{population_change:.1e}")
print("checks complete")
```

Output:

```
excitation energy U = 0.300 eV
excitation temperature T = 0.250 eV = 2901 K
gas: 1.0 Torr, 500 K, density 1.931e+22 m^-3
lower, upper level density = 1.484e+22, 4.470e+21 m^-3
cross section background, resonance scale = 2.0e-22, 3.0e-20 m^2
resonance energy, width = 2.3, 0.6 eV
relative imbalance, smooth periodic p = 1.1e-14
relative imbalance, square p, g1/g0=3 = 6.6e-16
relative imbalance, period 1.3 U = 0.580
relative imbalance, Maxwellian at 1.2 T = 0.100
grid points per U = 12, zero modes = 12
zero modes with second energy 1.5 U = 6
zero modes with second energy U + U/12 = 1
largest relative error of ladder limit = 2.5e-12
dissipation law, direct/formula = 1.000000
start A: Maxwellian at 1.00 eV; start B: group at 2.00 eV, width 0.05 eV
offset 0.00 eV: final p, A = 1.2944, B = 0.4365
offset 0.05 eV: final p, A = 0.8877, B = 0.0465
offset 0.10 eV: final p, A = 0.8981, B = 0.2867
offset 0.15 eV: final p, A = 0.9572, B = 1.3755
offset 0.20 eV: final p, A = 1.0453, B = 2.5074
offset 0.25 eV: final p, A = 1.1578, B = 1.7123
mean energy, Maxwellian at T = 0.3750 eV
final mean energy, start A = 0.3805 eV
final mean energy, start B = 0.4002 eV
slowest ladder rate (high-energy tail mode) at offset U/2 = 1.879e+05 s^-1
elastic, rotational cross section = 1.0e-19, 2.0e-21 m^2
rotational step, anharmonic shift = 0.010, 0.004 eV
electron density = 1.0e+15 m^-3, Coulomb logarithm = 11
pattern damping, elastic recoil = 2.44e+05 s^-1
pattern damping, electron-electron = 7.65e+06 s^-1
pattern damping, rotation = 2.92e+05 s^-1
pattern damping, anharmonicity = 3.43e+03 s^-1
pattern damping, field 0.10 V/cm = 2.61e+06 s^-1
weak-diffusion eigenvalue/estimate = 0.929
density where initial e-e damping equals the tail-mode rate = 2.46e+13 m^-3
field where its initial damping equals the tail-mode rate = 0.0268 V/cm
harmonic population in levels above the first = 9.1 %
relative change of upper density by electrons, start A = 8.3e-07
checks complete
```
